# Perdew–Zunger Correction in Solids: Bloch Orbitals, Wannier Orbitals and Size Consistency: verification in Python

```python
# Result under test: the Perdew-Zunger (PZ) correction -sum_i S[n_i], with
# S[n] = U[n] + Exc_LSDA[n,0], vanishes per electron for Bloch orbitals of a
# large crystal but stays finite for Wannier orbitals of the same determinant.
# For distant sites the localized set is the global energy minimum for every
# number of sites if S of the site orbital is not negative; otherwise spread
# orbitals win in a large enough array.
# Symbols: b Gaussian width, a lattice constant, M cells per edge, N = M^3,
# alpha = 1/(2 b^2), p share of an orbital on one site. Atomic units inside.
import itertools
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from pyscf import gto
from pyscf.dft import libxc

EV = physical_constants['Hartree energy in eV'][0]
ANG = physical_constants['Bohr radius'][0] * 1e10
b_ang, a_ang, far_ang = 0.6, 2.0, 1000.0
b, a, far = b_ang / ANG, a_ang / ANG, far_ang / ANG
alpha = 1 / (2 * b**2)
CX = 2**(1/3) * 0.75 * (3 / np.pi)**(1/3)


def eps_c(n):
    """Perdew-Wang correlation energy per electron, fully polarized gas."""
    rs = (3 / (4 * np.pi * n))**(1/3)
    A, a1 = 0.01554535, 0.20548
    q = 14.1189*rs**0.5 + 6.1977*rs + 3.3662*rs**1.5 + 0.62517*rs**2
    return -2 * A * (1 + a1 * rs) * np.log1p(1 / (2 * A * q))


def lowdin(M, spacing):
    j = np.arange(M)
    S = np.exp(-alpha * spacing**2 * (j[:, None] - j)**2 / 2)
    val, vec = np.linalg.eigh(S)
    return (vec / np.sqrt(val)) @ vec.T


def fourier(M):
    j = np.arange(M)
    return np.exp(2j * np.pi * np.outer(j, j) / M) / np.sqrt(M)


node, wt = np.polynomial.legendre.leggauss(400)
node, wt = (node + 1) / 2, wt / 2


def mean_parts(C, spacing):
    """Mean (Hartree, exchange, correlation) over all products of the
    one-dimensional orbitals in the columns of C."""
    M, K = C.shape
    j = np.arange(M)
    S = np.exp(-alpha * spacing**2 * (j[:, None] - j)**2 / 2)
    mid = (j[:, None] + j).ravel()
    auto = np.zeros(4 * M - 3)
    for c in C.T:
        P = np.real(np.outer(c, c.conj())) * S
        q = np.bincount(mid, weights=P.ravel())
        auto += np.correlate(q, q, 'full') / K
    dist = (np.arange(4 * M - 3) - (2 * M - 2)) * spacing / 2
    f = np.exp(-alpha * np.outer(node**2, dist**2)) @ auto
    hartree = np.sqrt(alpha / np.pi) * np.sum(wt * f**3)
    # distribution of ln(density), charge weighted; the logs of the three
    # factors add, so the distribution in space is a threefold convolution
    dx = b / 12
    x = np.arange(-6 * b, (M - 1) * spacing + 6 * b, dx)
    phi = (2*alpha/np.pi)**0.25 * np.exp(-alpha*(x[:, None] - j*spacing)**2)
    rho = np.abs(phi @ C)**2
    assert abs(rho.sum() * dx / K - 1) < 1e-8
    h, low, nb = 0.01, -40.0, 4300
    pos = (np.maximum(np.log(np.maximum(rho, 1e-300)), low) - low) / h
    pos, weight = pos.ravel(), rho.ravel() * dx / K
    i = pos.astype(int)
    frac = pos - i
    H = np.bincount(i, weights=weight * (1 - frac), minlength=nb)
    H += np.bincount(i + 1, weights=weight * frac, minlength=nb)
    H3 = np.convolve(np.convolve(H, H), H)
    n = np.exp(3 * low + h * np.arange(len(H3)))
    return np.array([hartree, -CX * np.sum(H3 * n**(1/3)),
                     np.sum(H3 * eps_c(n))])


# Direct three-dimensional test: four-centre integrals and libxc, 27 cells
sites = list(itertools.product(range(3), repeat=3))
mol = gto.M(atom=[['H', tuple(a * np.array(s))] for s in sites],
            basis={'H': [[0, [alpha, 1.0]]]}, unit='Bohr', spin=1, verbose=0)
val, vec = np.linalg.eigh(mol.intor('int1e_ovlp'))
W3 = (vec / np.sqrt(val)) @ vec.T
F1 = fourier(3)
B3 = W3 @ np.kron(F1, np.kron(F1, F1))
eri = mol.intor('int2e', aosym='s1').reshape(27**2, 27**2)
step = 0.35
line = np.arange(-5.2, 2 * a + 5.2, step)
coords = np.array(np.meshgrid(line, line, line, indexing='ij'))
coords = np.ascontiguousarray(coords.reshape(3, -1).T)
ao = mol.eval_gto('GTOval', coords)
direct_error, densities = 0.0, []
for C3, C1 in ((W3, lowdin(3, a)), (B3, lowdin(3, a) @ F1)):
    direct, total = np.zeros(2), np.zeros(len(coords))
    for c in C3.T:
        D = np.real(np.outer(c, c.conj())).ravel()
        rho = np.abs(ao @ c)**2
        exc = libxc.eval_xc('LDA_X,LDA_C_PW', (rho, 0 * rho), spin=1)[0]
        direct += np.array([D @ eri @ D / 2,
                            np.sum(rho * exc) * step**3]) / 27
        total += rho
    fast = mean_parts(C1, a)
    err = np.abs(direct - np.array([fast[0], fast[1] + fast[2]])).max()
    direct_error = max(direct_error, err)
    densities.append(total)
assert direct_error < 3e-5   # grid and histogram error, hartree
assert np.allclose(densities[0], densities[1], atol=1e-10)

# Bloch and Wannier sets of the same occupied space, growing blocks
sizes = [2, 4, 8, 16, 32, 64, 128]
bloch, wannier = {}, {}
for M in sizes:
    L0 = lowdin(M, a)
    wannier[M] = mean_parts(L0, a)
    bloch[M] = mean_parts(L0 @ fourier(M), a)
bulk = mean_parts(lowdin(65, a)[:, [32]], a)
S_bulk = bulk.sum()
top = sizes[-1]

# Hartree limit: uniformly charged cube, closed double integral
cube = 2 * ((1 + 2**0.5 - 2 * 3**0.5) / 5 - np.pi / 3
            + np.log((1 + 2**0.5) * (2 + 3**0.5)))
U_limit = cube / (2 * top * a)
assert abs(bloch[top][0] / U_limit - 1) < 0.01   # finite-size edges
# Exchange limit: periodic Bloch functions integrated over a single cell
xc = (np.arange(200) + 0.5) * a / 200
jj = np.arange(-8, 10)
ks = 2 * np.pi * np.arange(top) / top
per = np.abs(np.exp(-alpha * (xc[:, None] - jj * a)**2)
             @ np.exp(1j * np.outer(jj, ks)))**2
per /= per.sum(axis=0) * a / 200
X_limit = -CX * np.mean(np.sum(per**(4/3), axis=0) * a / 200)**3 / top
assert abs(bloch[top][1] / X_limit - 1) < 0.02   # finite-size edges
ratio = bloch[top] / bloch[top // 2]
assert 0.45 < bloch[top].sum() / bloch[top // 2].sum() < 0.7
assert abs(wannier[top].sum() / S_bulk - 1) < 0.02
surface = (wannier[top].sum() - S_bulk) / (wannier[top//2].sum() - S_bulk)
assert 0.45 < surface < 0.55
assert S_bulk > 0

# Mixing of overlapping neighbours: localized S exceeds every mixture tried
angles = [0, 5, 15, 30, 45]
mix = []
for deg in angles:
    t = np.radians(deg)
    R = np.array([[np.cos(t), -np.sin(t)], [np.sin(t), np.cos(t)]])
    mix.append(mean_parts(lowdin(2, a) @ R, a).sum())
assert all(mix[0] > s for s in mix[1:])
rng = np.random.default_rng(7)


def random_unitary(n):
    return np.linalg.qr(rng.normal(size=(n, n))
                        + 1j * rng.normal(size=(n, n)))[0]


for _ in range(20):
    trial = mean_parts(lowdin(4, a) @ random_unitary(4), a).sum()
    assert trial < wannier[4].sum()

# Distant sites: an orbital with share p on a site contributes p*g(p)
gr, wr = np.polynomial.legendre.leggauss(80)
r, wr = (gr + 1) * 3 * b, wr * 3 * b
gm, wm = np.polynomial.legendre.leggauss(24)
mu, wm = (gm + 1) / 2, wm / 2
vol = (4 * np.pi * np.outer(r**2 * wr, wm)).ravel()
radial = (2 * alpha / np.pi)**1.5 * np.exp(-2 * alpha * r**2)
dens = {'s': np.outer(radial, np.ones_like(mu)).ravel(),
        'p': np.outer(4 * alpha * r**2 * radial, mu**2).ravel()}
site_U = {}
for l, kind in enumerate('sp'):
    assert abs(np.sum(vol * dens[kind]) - 1) < 1e-8
    atom = gto.M(atom='H 0 0 0', basis={'H': [[l, [alpha, 1.0]]]},
                 spin=1, verbose=0)
    site_U[kind] = atom.intor('int2e', aosym='s1')[0, 0, 0, 0] / 2


def site_parts(kind):
    n = dens[kind]
    return np.array([site_U[kind], -CX * np.sum(vol * n**(4/3)),
                     np.sum(vol * n * eps_c(n))])


def g(p, kind):
    p = np.atleast_1d(np.asarray(p, float))
    n = dens[kind]
    U, X, _ = site_parts(kind)
    corr = eps_c(p[:, None] * n) @ (vol * n)
    return p * U + p**(1/3) * X + corr


S_s, S_p = g(1, 's')[0], g(1, 'p')[0]
n_grid = np.logspace(-12, 3, 400)
slopes = np.diff(eps_c(n_grid)) / np.diff(n_grid)
assert np.all(np.diff(slopes) > 0)   # correlation is convex in density
assert S_s > 0 > S_p
for _ in range(100):
    P = np.abs(random_unitary(6))**2
    assert np.sum(P.ravel() * g(P.ravel(), 's')) < 6 * S_s

# Size consistency with an actual block of eight distant sites
far_loc = mean_parts(lowdin(2, far), far).sum()
far_blo = mean_parts(lowdin(2, far) @ fourier(2), far).sum()
tail = (3 + 3 / 2**0.5 + 1 / 3**0.5) / (16 * far)
assert abs(far_loc - S_s) < 1e-5
assert abs(far_blo - g(1/8, 's')[0] - tail) < 1e-5

# Negative S of this p site: the localized set is still a local minimum,
# but in a large enough array it is not the global one
d = 1e-4
slope = {k: (g(1, k)[0] - (1 - d) * g(1 - d, k)[0]) / d for k in 'sp'}
assert slope['s'] > 0 and slope['p'] > 0
e = 0.01
assert (1 - e) * g(1 - e, 'p')[0] + e * g(e, 'p')[0] < S_p
logN = brentq(lambda y: g(np.exp(-y), 'p')[0] - S_p, np.log(10), np.log(1e12))
N_cross = int(np.ceil(np.exp(logN)))
S_p_spread = g(1 / (10 * N_cross), 'p')[0]
assert S_p_spread > S_p

print(f"Gaussian width b = {b_ang:.1f} angstrom")
print(f"lattice constant a = {a_ang:.1f} angstrom")
print(f"neighbour overlap = {np.exp(-alpha * a**2 / 2):.4f}")
print(f"largest error, direct 27-cell test = {direct_error * EV:.1e} eV")
print("Bloch, per electron in eV: M, N, U, Ex, Ec, S")
for M in sizes:
    u, x, c = bloch[M] * EV
    print(f" {M:3d} {M**3:7d} {u:8.4f} {x:8.4f} {c:8.4f} {u+x+c:8.4f}")
print("Wannier, per electron in eV: M, S")
for M in sizes:
    print(f" {M:3d} {wannier[M].sum() * EV:8.4f}")
print("bulk Wannier U, Ex, Ec (eV):", *[f"{v*EV:.4f}" for v in bulk])
print(f"bulk Wannier S = {S_bulk * EV:.4f} eV = {S_bulk:.5f} hartree")
print(f"PZ correction per cell, Wannier = {-2 * S_bulk * EV:.4f} eV")
print(f"PZ per cell, Bloch, M={top}: {-2*bloch[top].sum()*EV:.4f} eV")
print(f"Bloch ratios M={top}/{top//2}, U Ex Ec:",
      *[f"{v:.3f}" for v in ratio])
print(f"cube limit of U, M={top}: {U_limit * EV:.4f} eV")
print(f"periodic-cell limit of Ex, M={top}: {X_limit * EV:.4f} eV")
print(f"Wannier surface-term ratio M={top}/{top//2} = {surface:.3f}")
print("8-cell block, mixing angle (degrees) and S (eV):")
for deg, s in zip(angles, mix):
    print(f" {deg:3d} {s * EV:8.4f}")
print("one s site U, Ex, Ec (eV):",
      *[f"{v*EV:.4f}" for v in site_parts('s')])
print(f"one s site S = {S_s * EV:.4f} eV")
print(f"8 sites at {far_ang:.0f} angstrom, localized S = {far_loc*EV:.4f} eV")
print(f"8 sites at {far_ang:.0f} angstrom, Bloch S = {far_blo*EV:.4f} eV")
print("one p site U, Ex, Ec (eV):",
      *[f"{v*EV:.4f}" for v in site_parts('p')])
print(f"one p site S = {S_p * EV:.4f} eV")
print(f"slope f'(1): s {slope['s']*EV:.3f} eV, p {slope['p']*EV:.3f} eV")
print(f"p sites, Perdew-Wang fit: spreading wins from N = {N_cross}")
print(f"p sites, spread S at 10 times that N = {S_p_spread * EV:.4f} eV")
print("OK")
```

Running it gives:

```
Gaussian width b = 0.6 angstrom
lattice constant a = 2.0 angstrom
neighbour overlap = 0.0622
largest error, direct 27-cell test = 2.8e-05 eV
Bloch, per electron in eV: M, N, U, Ex, Ec, S
   2       8   3.7690  -4.2091  -0.4793  -0.9194
   4      64   1.7421  -2.1146  -0.3337  -0.7061
   8     512   0.8531  -1.0626  -0.2212  -0.4307
  16    4096   0.4243  -0.5327  -0.1397  -0.2482
  32   32768   0.2119  -0.2667  -0.0844  -0.1393
  64  262144   0.1059  -0.1334  -0.0490  -0.0766
 128 2097152   0.0529  -0.0667  -0.0275  -0.0413
Wannier, per electron in eV: M, S
   2   0.7424
   4   0.7425
   8   0.7425
  16   0.7425
  32   0.7425
  64   0.7425
 128   0.7425
bulk Wannier U, Ex, Ec (eV): 9.6486 -8.2554 -0.6507
bulk Wannier S = 0.7425 eV = 0.02729 hartree
PZ correction per cell, Wannier = -1.4851 eV
PZ per cell, Bloch, M=128: 0.0826 eV
Bloch ratios M=128/64, U Ex Ec: 0.500 0.500 0.561
cube limit of U, M=128: 0.0529 eV
periodic-cell limit of Ex, M=128: -0.0668 eV
Wannier surface-term ratio M=128/64 = 0.502
8-cell block, mixing angle (degrees) and S (eV):
   0   0.7424
   5   0.6817
  15   0.1385
  30  -0.7412
  45  -0.9194
one s site U, Ex, Ec (eV): 9.5744 -8.1836 -0.6483
one s site S = 0.7424 eV
8 sites at 1000 angstrom, localized S = 0.7424 eV
8 sites at 1000 angstrom, Bloch S = -3.3605 eV
one p site U, Ex, Ec (eV): 7.8191 -7.4574 -0.6232
one p site S = -0.2616 eV
slope f'(1): s 7.495 eV, p 4.980 eV
p sites, Perdew-Wang fit: spreading wins from N = 55505
p sites, spread S at 10 times that N = -0.1263 eV
OK
```
